**Orbital and density cutoffs in an ultrasoft model atom**

The program minimizes an ultrasoft energy functional (kinetic, projector, Gaussian-smeared local potential, Hartree, LDA exchange) for two electrons in a cubic cell, with density $n=f\phi^2+\rho\,Q^{\le}$, where $G_w$ is the orbital cutoff, $G_\rho$ the cutoff of the augmentation function $Q$, $\rho=f\langle\beta|\phi\rangle^2$ and $S=1+q|\beta\rangle\langle\beta|$ fixes the norm. It asserts the analytic transforms of $Q$, $\beta$ and the local potential against radial quadrature, the gradient against finite differences, the self-consistent energy against direct minimization from random inversion-even starts, and a strict fall of the energy with $G_w$ at two fixed values of $G_\rho$. For a scan of $G_\rho$ it asserts charge conservation, the bracket of the relaxed error by frozen-orbital differences, the explicit tail sums for the local and Hartree terms, the concavity bound for exchange, and errors of both signs. It also asserts the first-order formula against a finite difference in a scaled tail, the continuum integral against the lattice sum, a monotonic rise when only the Hartree term is truncated, the convergence of the reference, and grid errors of both signs under shifts of the atom. At $G_w=3$ bohr$^{-1}$ the error relative to $G_\rho=19.5$ bohr$^{-1}$ is $+9.11$ mHa at $G_\rho=6$ and $-2.07$ mHa at $G_\rho=8$, and the energy rises by $2.135$ mHa between $G_\rho=8.5$ and $11.5$. At $G_\rho=9$ the first-order term is $-1.373$ mHa against a full error of $-1.749$ mHa, the difference coming mainly from exchange.

## Program and output

```python
# Ultrasoft model atom in a cubic cell (Hartree atomic units), 2 electrons, 1 orbital.
# E[phi] = f<phi|T + D0|b><b||phi> + E_loc[n] + E_H[n] + E_x[n]  (LDA exchange, n clipped at 0)
# n = f phi^2 + rho Q(|G|<=Grho), rho = f<b|phi>^2, <phi|S|phi> = 1, S = 1 + q|b><b|.
# Gw: orbital cutoff, Grho: cutoff of Q(G); Ecut = G^2/2.
# Under test: E_min falls with Gw at fixed Grho; versus Grho the error is first order in
# the discarded tail of Q, is bracketed by frozen-orbital differences, and has either sign.
import numpy as np, itertools
from scipy.fft import fftn, ifftn
from scipy.linalg import eigh
from scipy.special import spherical_jn, erfc
from scipy.integrate import quad
from scipy.optimize import minimize, brentq
from scipy.constants import physical_constants

meV = 1e3*physical_constants['Hartree energy in eV'][0]
L, Z, sig, b, q, D0, rc, f = 6.0, 2.0, 0.2, 0.6, 0.5, 1.0, 1.0, 2.0
N, Gref = 40, 19.5
Om, dG, pi = L**3, 2*np.pi/L, np.pi
dV, Cx = Om/N**3, 0.75*(3/np.pi)**(1/3)

def F(x):
    x = np.asarray(x, float); y = np.where(x > 1e-8, x, 1.0)
    return np.where(x > 1e-8, 945*spherical_jn(4, y)/y**4, 1.0)
def beta_ft(G): return (4*pi*b*b)**0.75*np.exp(-G*G*b*b/2)
def mesh(M):
    m = np.rint(np.fft.fftfreq(M, 1/M)).astype(int)
    mm = np.array(np.meshgrid(m, m, m, indexing='ij'))
    G2 = dG**2*(mm**2).sum(0)
    coul = np.where(G2 > 0, 4*pi/np.where(G2 > 0, G2, 1), 0.0)
    return mm, G2, coul, -Z*coul*np.exp(-G2*sig**2/2)/Om

# analytic transforms against radial quadrature
def radial(fun, G, R): return quad(lambda r: 4*pi*r*r*fun(r)*np.sinc(G*r/pi), 0, R, limit=200)[0]
for G in (0.0, 3.0, 7.0, 10.0, 13.0):
    assert abs(radial(lambda r: q*315/(64*pi*rc**3)*(1-r*r/rc**2)**3, G, rc)-q*F(G*rc)) < 1e-9
    assert abs(radial(lambda r: (pi*b*b)**-0.75*np.exp(-r*r/(2*b*b)), G, 8)-beta_ft(G)) < 1e-7
    if G > 0:
        sr = radial(lambda r: Z*erfc(r/(2**0.5*sig))/r, G, 3)
        assert abs(sr-4*pi*Z*(1-np.exp(-G*G*sig*sig/2))/G**2) < 1e-7

mm, G2, coul, V = mesh(N)
Qall = q*F(np.sqrt(G2)*rc)/Om
def cutQ(Gc): return np.where(G2 <= Gc*Gc, Qall, 0.0)
def toreal(a): return ifftn(a).real*a.size
def pack(QG): return (QG, QG, toreal(QG))   # Q used in local, Hartree, exchange terms

class Basis:
    def __init__(s, Gw):
        sel = G2 <= Gw*Gw
        m = mm[:, sel]; flat = lambda a: ((a[0] % N)*N+a[1] % N)*N+a[2] % N
        s.idx = flat(m); s.diff = flat(m[:, :, None]-m[:, None, :])
        pos = {k: i for i, k in enumerate(s.idx)}
        s.neg = np.array([pos[k] for k in flat(-m)])
        s.g2 = G2[sel]; s.n = len(s.idx)
        s.beta = beta_ft(np.sqrt(s.g2))/Om**0.5
        s.bb = np.outer(s.beta, s.beta); s.S = np.eye(s.n)+q*s.bb

def evaluate(c, B, Q):
    Ql, QH, Qx = Q
    a = np.zeros(N**3); a[B.idx] = c
    ns = f*(toreal(a.reshape(N, N, N)))**2/Om
    p = B.beta@c; rho = f*p*p
    nsG = fftn(ns).real/N**3
    El = Om*np.sum(V*(nsG+rho*Ql))
    nH = nsG+rho*QH; vH = coul*nH; EH = 0.5*Om*np.sum(vH*nH)
    n = ns+rho*Qx; pos = np.maximum(n, 0); cb = np.cbrt(pos)
    Ex = -Cx*dV*np.sum(pos*cb); vx = -4/3*Cx*cb; vxG = fftn(vx).real/N**3
    D = D0+Om*np.sum(V*Ql+vH*QH)+dV*np.sum(vx*Qx)
    H = np.diag(B.g2/2)+(V+vH+vxG).ravel()[B.diff]+D*B.bb
    E = f*(c@(B.g2/2*c))+rho*D0+El+EH+Ex
    return E, H, dict(El=El, EH=EH, Ex=Ex, rho=rho, D=D, nsG=nsG, vH=vH, vx=vx, vxG=vxG,
                      charge=n.sum()*dV, nmin=n.min(), eps=c@H@c)

def scf(B, Q, c=None):
    if c is None: c = np.exp(-B.g2/2)
    c = c/np.sqrt(c@B.S@c); Hs, es = [], []
    for it in range(100):
        E, H, d = evaluate(c, B, Q)
        Hc, Sc = H@c, B.S@c
        if np.linalg.norm(Hc-(c@Hc)*Sc) < 1e-7: return E, c, d
        e = np.outer(Hc, Sc); e = (e-e.T).ravel()
        Hx = H
        if es:   # Pulay extrapolation of H
            A = np.array([x-e for x in es]).T; nr = np.linalg.norm(A, axis=0)+1e-300
            w = np.linalg.lstsq(A/nr, -e, rcond=1e-10)[0]/nr
            Hx = H+sum(wi*(Hi-H) for wi, Hi in zip(w, Hs))
        Hs = (Hs+[H])[-5:]; es = (es+[e])[-5:]
        c = eigh(Hx, B.S, subset_by_index=[0, 0])[1][:, 0]
    raise RuntimeError('SCF not converged')

print(f"L={L} bohr, Omega={Om:.0f} bohr^3, 2pi/L={dG:.4f} 1/bohr, Z={Z}, f={f}")
print(f"sigma={sig}, b={b}, rc={rc} bohr; q={q}; D0={D0} Ha; grid {N}^3")
x1 = brentq(lambda x: spherical_jn(4, x), 7.5, 9); x2 = brentq(lambda x: spherical_jn(4, x), 11, 12.5)
print(f"zeros of Q(G): {x1/rc:.3f}, {x2/rc:.3f} 1/bohr; Gref={Gref} 1/bohr")
Qref, Q9 = pack(cutQ(Gref)), pack(cutQ(9.0))

# orbital cutoff at two fixed density cutoffs
print("Gw[1/bohr] Ecut[Ha] nPW  E(Grho=9)[Ha]  E(Gref)[Ha]  diff[mHa]")
last = None
for Gw in (2.0, 2.5, 3.0, 3.5, 4.0):
    Bw = Basis(Gw); Er, cr, _ = scf(Bw, Qref); E9 = scf(Bw, Q9, cr)[0]
    print(f"{Gw:5.1f} {Gw*Gw/2:8.3f} {Bw.n:5d} {E9:12.6f} {Er:12.6f} {1e3*(E9-Er):9.4f}")
    if last: assert E9 < last[0] and Er < last[1]
    last = (E9, Er)

B = Basis(3.0); E0, c0, d0 = scf(B, Qref); rho = d0['rho']
print(f"Gw=3: E0={E0:.6f} Ha, eps={d0['eps']:.5f} Ha, D={d0['D']:.5f} Ha")
print(f"rho={rho:.5f}, augmentation charge rho*q={rho*q:.5f} e, min n={d0['nmin']:.2e} /bohr^3")

# gradient with screened D against finite differences; SCF against direct minimization
def fun(x):
    s = np.sqrt(x@B.S@x); c = x/s; E, H, _ = evaluate(c, B, Q9); Hc = H@c
    return E, 2*f*(Hc-(c@Hc)*(B.S@c))/s
rng = np.random.default_rng(1)
def even():
    u = rng.normal(size=B.n)*np.exp(-B.g2/4); u = u+u[B.neg]; return u/np.linalg.norm(u)
x, u, h = c0+0.1*even(), even(), 1e-5
fd, an = (fun(x+h*u)[0]-fun(x-h*u)[0])/(2*h), fun(x)[1]@u
print(f"directional derivative: finite diff {fd:.7f}, from H {an:.7f} Ha")
assert abs(fd-an) < 1e-6
E9 = scf(B, Q9, c0)[0]
for t in range(2):
    r = minimize(fun, even(), jac=True, method='L-BFGS-B', options=dict(ftol=1e-15, gtol=1e-7, maxiter=300))
    assert abs(r.fun-E9) < 1e-6
print(f"Grho=9: SCF {E9:.6f} Ha, direct minimum from random start {r.fun:.6f} Ha")

# explicit list of reciprocal vectors for tail sums
k = np.arange(-19, 20)
Gl = dG*np.sqrt((k[:, None, None]**2+k[None, :, None]**2+k[None, None, :]**2).ravel())
def tails(Gc):
    g = Gl[(Gl > Gc) & (Gl <= Gref)]; nq = rho*q*F(g*rc)
    return (np.sum(4*pi*Z*np.exp(-g*g*sig*sig/2)/g**2*nq)/Om, -0.5*np.sum(4*pi*nq*nq/g**2)/Om)

print("Grho Ecut[Ha] | mHa: lower  dE  upper | frozen loc  H  x | min n[/bohr^3]")
err = {}
for Gc in (6, 7, 8, 8.5, 9, 10, 11, 11.5, 12, 13, 15, 17):
    Q = pack(cutQ(Gc)); E, c, d = scf(B, Q, c0)
    Ef, _, df = evaluate(c0, B, Q)
    lo, up, dE = E-evaluate(c, B, Qref)[0], Ef-E0, E-E0
    dl, dh, dx = df['El']-d0['El'], df['EH']-d0['EH'], df['Ex']-d0['Ex']
    tl, th = tails(Gc)
    assert lo-1e-10 <= dE <= up+1e-10
    assert abs(d['charge']-f) < 1e-10
    assert abs(dl-tl) < 1e-10 and abs(dh-th) < 1e-10 and dh < 0
    assert dx <= dV*np.sum(d0['vx']*rho*(Q[2]-Qref[2]))+1e-12
    err[Gc] = dE
    print(f"{Gc:4.1f} {Gc*Gc/2:6.1f} |{1e3*lo:8.4f}{1e3*dE:8.4f}{1e3*up:8.4f} |"
          f"{1e3*dl:8.4f}{1e3*dh:8.4f}{1e3*dx:8.4f} |{d['nmin']:9.1e}")
gp, gm = max(err, key=err.get), min(err, key=err.get)
assert err[gp] > 2e-4 and err[gm] < -2e-4
assert err[6] > err[7] > err[8] and err[8.5] < err[10] and err[11.5]-err[8.5] > 2e-4
print(f"largest error {1e3*err[gp]:.4f} mHa = {meV*err[gp]:.1f} meV at Grho={gp}")
print(f"most negative {1e3*err[gm]:.4f} mHa = {meV*err[gm]:.1f} meV at Grho={gm}")
rise = err[11.5]-err[8.5]
print(f"rise of E from Grho=8.5 to 11.5: {1e3*rise:.4f} mHa = {meV*rise:.1f} meV")

# first-order formula against relaxed energies with a scaled tail
tail = Qref[0]-Q9[0]; lam = 0.05
num = (scf(B, pack(Qref[0]-lam*tail), c0)[0]-scf(B, pack(Qref[0]+lam*tail), c0)[0])/(2*lam)
pl, ph, px = [-rho*Om*np.sum(v*tail) for v in (V, d0['vH'], d0['vxG'])]
print(f"Grho=9 first order: loc {1e3*pl:.4f}, H {1e3*ph:.4f}, x {1e3*px:.4f} mHa")
print(f"dE/dlambda: formula {1e3*(pl+ph+px):.4f}, relaxed finite diff {1e3*num:.4f} mHa")
assert abs(num-(pl+ph+px)) < 0.02*abs(num)

# continuum integral against lattice sum, cut at the first zero of Q(G)
cont = 2*Z*rho*q/pi*quad(lambda g: np.exp(-g*g*sig*sig/2)*F(g*rc), x1/rc, 40, limit=200)[0]
latt = tails(x1/rc)[0]
print(f"local tail from first zero: integral {1e3*cont:.4f}, lattice sum {1e3*latt:.4f} mHa")
assert cont < 0 and abs(cont-latt) < 0.05*abs(cont)

# truncation in the Hartree term only: relaxed energy rises with the cutoff
cuts = (6, 7, 8, 10, 12)
eh = [scf(B, (Qref[0], cutQ(g), Qref[2]), c0)[0]-E0 for g in cuts]
print("Hartree-only dE[mHa], Grho=6,7,8,10,12:", " ".join(f"{1e3*e:.5f}" for e in eh))
assert np.all(np.diff(eh+[0.0]) > 1e-9)

# frozen-orbital density terms on another grid, atom displaced by tau
sel = G2 <= 36.0; ms, ncoef = mm[:, sel], d0['nsG'][sel]
def terms(M, Gc, taus):
    m, g2, cl, v = mesh(M)
    nG = np.where(g2 <= Gc*Gc, rho*q*F(np.sqrt(g2)*rc)/Om, 0.0)
    nG[ms[0] % M, ms[1] % M, ms[2] % M] += ncoef
    ex = []
    for t in taus:
        n = toreal(nG*np.exp(-1j*dG*(m[0]*t[0]+m[1]*t[1]+m[2]*t[2])))
        ex.append(-Cx*Om/M**3*np.sum(np.maximum(n, 0)**(4/3)))
    return Om*np.sum(v*nG)+0.5*Om*np.sum(cl*nG*nG), np.array(ex)
lin, ex = terms(64, 30.0, [(0, 0, 0)])
dref = d0['El']+d0['EH']+d0['Ex']-lin-ex[0]
print(f"reference minus (Grho=30, 64^3): {1e3*dref:.5f} mHa")
assert abs(dref) < 5e-5
hs = L/16
egg = terms(16, 8.0, list(itertools.product((0, hs/3, 2*hs/3), repeat=3)))[1]
exr = terms(63, 8.0, [(0, 0, 0)])[1][0]; egg = egg-exr
print(f"Grho=8: Ex on 63^3 grid {exr:.6f} Ha")
print(f"16^3 grid error, 27 shifts: min {1e3*egg.min():.5f}, max {1e3*egg.max():.5f}, mean {1e3*egg.mean():.5f} mHa")
assert egg.min() < 0 < egg.max() and abs(egg.mean()) < 0.2*(egg.max()-egg.min())
print(f"1 Ha = {meV:.1f} meV")
print("OK")
```

Output:

```
L=6.0 bohr, Omega=216 bohr^3, 2pi/L=1.0472 1/bohr, Z=2.0, f=2.0
sigma=0.2, b=0.6, rc=1.0 bohr; q=0.5; D0=1.0 Ha; grid 40^3
zeros of Q(G): 8.183, 11.705 1/bohr; Gref=19.5 1/bohr
Gw[1/bohr] Ecut[Ha] nPW  E(Grho=9)[Ha]  E(Gref)[Ha]  diff[mHa]
  2.0    2.000    27    -1.110579    -1.109360   -1.2190
  2.5    3.125    57    -1.244911    -1.243371   -1.5407
  3.0    4.500    93    -1.325216    -1.323467   -1.7491
  3.5    6.125   171    -1.385407    -1.383504   -1.9029
  4.0    8.000   251    -1.411804    -1.409852   -1.9516
Gw=3: E0=-1.323467 Ha, eps=-0.40904 Ha, D=-0.37543 Ha
rho=0.87754, augmentation charge rho*q=0.43877 e, min n=7.45e-05 /bohr^3
directional derivative: finite diff 0.0638874, from H 0.0638874 Ha
Grho=9: SCF -1.325216 Ha, direct minimum from random start -1.325216 Ha
Grho Ecut[Ha] | mHa: lower  dE  upper | frozen loc  H  x | min n[/bohr^3]
 6.0   18.0 |  8.8864  9.1122  9.3334 | 29.2501 -0.7587-19.1580 | -8.4e-03
 7.0   24.5 | -0.7185 -0.6795 -0.6413 |  2.9974 -0.0697 -3.5690 | -2.5e-03
 8.0   32.0 | -2.0754 -2.0743 -2.0731 | -2.0931 -0.0148  0.0348 |  2.2e-05
 8.5   36.1 | -2.0427 -2.0414 -2.0401 | -2.0327 -0.0145  0.0071 | -7.3e-05
 9.0   40.5 | -1.7510 -1.7491 -1.7472 | -1.5419 -0.0124 -0.1930 | -5.8e-04
10.0   50.0 | -0.5872 -0.5864 -0.5857 | -0.3420 -0.0034 -0.2402 | -7.9e-04
11.0   60.5 |  0.0244  0.0245  0.0245 |  0.0464 -0.0008 -0.0212 | -6.9e-05
11.5   66.1 |  0.0936  0.0936  0.0936 |  0.0842 -0.0007  0.0101 |  6.9e-05
12.0   72.0 |  0.0900  0.0900  0.0900 |  0.0819 -0.0006  0.0088 |  5.4e-05
13.0   84.5 |  0.0122  0.0122  0.0122 |  0.0318 -0.0004 -0.0192 | -7.4e-05
15.0  112.5 | -0.0006 -0.0006 -0.0006 | -0.0040 -0.0001  0.0035 |  1.0e-04
17.0  144.5 | -0.0021 -0.0021 -0.0021 | -0.0005 -0.0000 -0.0016 |  6.4e-05
largest error 9.1122 mHa = 248.0 meV at Grho=6
most negative -2.0743 mHa = -56.4 meV at Grho=8
rise of E from Grho=8.5 to 11.5: 2.1350 mHa = 58.1 meV
Grho=9 first order: loc -1.5419, H -0.0248, x 0.1935 mHa
dE/dlambda: formula -1.3732, relaxed finite diff -1.3732 mHa
local tail from first zero: integral -2.1456, lattice sum -2.1500 mHa
Hartree-only dE[mHa], Grho=6,7,8,10,12: -0.75918 -0.06974 -0.01482 -0.00343 -0.00064
reference minus (Grho=30, 64^3): -0.00026 mHa
Grho=8: Ex on 63^3 grid -0.697588 Ha
16^3 grid error, 27 shifts: min -0.00963, max 0.00525, mean -0.00000 mHa
1 Ha = 27211.4 meV
OK
```
